n-Butane in water: inferring a Gaussian solvent model from the gauche–trans equilibrium

A solvent shifts a conformational equilibrium when the cavities of the conformers cost different free energies. This page derives that cost for a Gaussian density field and then runs the theory backwards, from conformer populations and solvation data to the parameters of a model and their errors.

1. Data and unknowns

The values below are made for this exercise, in the form in which a simulation of a hard-core butane (A) at infinite dilution in water (W) would give them. The temperature is 298 K, β = 1/(k_B T), and energies are quoted per mole. Errors are independent standard deviations.

• Gauche fraction in the gas, both gauche forms together: f₀ = 0.320 ± 0.002
• Gauche fraction in water: f_w = 0.432 ± 0.002
• Excess chemical potential of the trans conformer: μ_t = 50.0 ± 0.3 kJ/mol
• Solvent volume displaced by the trans conformer: V_t = 0.070 ± 0.002 nm³

The displaced volume is V = −∫ h_AW d³r, where g_AW = 1 + h_AW is the mean solvent density around the fixed solute divided by its bulk value.

The unknowns are the internal free energy ε of one gauche form relative to trans, the radius R from which each carbon site excludes solvent, and the range d of the solvent's pair correlation. The first three data will fix them. The fourth is held back as a test and then added to the fit.

2. Emptying a volume in a Gaussian field

The solvent is an open, uniform liquid with one site per molecule and mean density ρ. Our first premise is that its fluctuation δρ(r) is a Gaussian field with covariance

χ(r − r′) = ρ δ(r − r′) + ρ² h_WW(|r − r′|).

A hat denotes the Fourier transform ∫ d³r exp(−ik·r). The transform of χ is ρS_WW(k), where S_WW = 1 + ρĥ_WW is required to be positive. We write S₀ = S_WW(0).

A rigid solute keeps the solvent sites out of a volume v and has no other interaction with them. By Widom's insertion theorem βμ = −ln P, where P is the probability that v is empty in the pure solvent. The solvent around the solute is the pure solvent conditioned on that event.

Choose K regions v_i whose union is v. They may overlap, but their indicator functions θ_i(r) must be linearly independent. The numbers N_i of sites in the regions have means m_i = ρ|v_i| and the positive definite covariance matrix

C_ij = ∫∫ θ_i(r) χ(r − r′) θ_j(r′) d³r d³r′.

An empty v is the same event as all N_i = 0. Our second premise is that the probability of a set of integer counts equals the Gaussian probability density at those counts, with a unit bin for each. Evaluating that density at δN = −m gives

βμ = U + L,  U = ½ mᵀC⁻¹m,  L = ½ ln det(2πC).  (1)

For the structure, let u_i(r) = ∫ χ(r − r′) θ_i(r′) d³r′, the covariance of δρ(r) with N_i. The difference δρ(r) − u(r)ᵀC⁻¹δN is uncorrelated with every count and, being Gaussian, independent of the counts. Its mean therefore stays zero under the constraint, so ρh_AW(r) = u(r)ᵀγ with γ = −C⁻¹m. Defining the direct correlation function c_AW(r) = Σ γ_i θ_i(r) turns this into a convolution of χ with c_AW:

ĥ_AW(k) = ĉ_AW(k) S_WW(k).  (2)

By construction c_AW vanishes outside v. The integral of ρh_AW over region i is (Cγ)_i = −m_i, so g_AW averages to zero over each region. Also U = −½ mᵀγ = −½ ρ ĉ_AW(0).

If the regions are disjoint cells that shrink to points, the averages become point values:

g_AW = 0 inside v,  c_AW = 0 outside v.  (3)

Equations (2) and (3) are the Pratt–Chandler equations. Let χ_in be the kernel χ with both arguments restricted to v, and χ_in⁻¹ its inverse on v. Then c_AW(r) = −ρ ∫_v χ_in⁻¹(r, r′) d³r′ inside v, and

βμ = (ρ²/2) ∫_v ∫_v χ_in⁻¹(r, r′) d³r d³r′ + ½ ln det(2πχ_in).  (4)

The determinant in (4) stands for that of the cell matrix C. For small cells of volume ω the leading part of C is ρω times the unit matrix, and its contribution (K/2) ln(2πρω) has no finite limit. The choice of regions is thus part of the model.

For any choice, (2) at k = 0 ties the displaced volume to the quadratic term:

V = −S₀ ĉ_AW(0) = 2S₀U/ρ.  (5)

3. The model

Butane is a chain of four sites with tetrahedral angles and an assumed bond length b = 0.15 nm. Second neighbours are r₁₃ = b√(8/3) apart. For a dihedral angle φ the end-to-end distance obeys r₁₄² = b²(41 − 16 cos φ)/9. We allow three rigid conformers: trans (φ = π, r₁₄ = b√(19/3)) and two mirror-image gauche forms (φ = ±π/3, r₁₄ = b√(11/3)). The regions are the four spheres of radius R around the sites, each with mean count n = 4πρR³/3. The core condition is thus imposed as an average over each sphere.

The model water has an assumed density ρ = 33 nm⁻³, with h_WW = −1 for r < d and 0 beyond. With η = 4πρd³/3,

S_WW(k) = 1 − 3η (sin kd − kd cos kd)/(kd)³.

Its smallest value is S₀ = 1 − η, so we need η < 1. All parameters inferred below belong to this model, with its four regions and its assumed b and ρ.

Two spheres whose centres are r ≤ 2R apart share the fraction O(r) = 1 − 3r/(4R) + r³/(16R³) of their volume. The covariance of their counts is n w(r), with w(r) = O(r) − η⟨O(|r + s|)⟩. The first term comes from the delta function in χ, and the second is an average over vectors s in a ball of radius d. For r + d ≤ 2R,

w(r) = 1 − η − 3(r − ηM₁)/(4R) + (r³ − ηM₃)/(16R³),  (6)

where M_j = ⟨|r + s|^j⟩. The average over directions is [(r + s)^(j+2) − |r − s|^(j+2)]/[2(j + 2)rs]. Integrating it with weight 3s²/d³ from 0 to d gives

for r ≤ d:
M₁ = 3d/4 + r²/(2d) − r⁴/(20d³),
M₃ = d³/2 + 3dr²/2 + 3r⁴/(10d) − r⁶/(70d³);

for r ≥ d:
M₁ = r + d²/(5r),
M₃ = r³ + 6rd²/5 + 3d⁴/(35r).

Write w₀, w₁, w₂, w₃ for w at the distances 0, b, r₁₃, r₁₄. The conformers differ in w₃ alone, which is w_t for trans and w_g for gauche. In the combinations (N₁ ± N₄)/√2 and (N₂ ± N₃)/√2, the matrix C/n splits into two 2 × 2 blocks with determinants

D₊ = (w₀ + w₃)(w₀ + w₁) − (w₁ + w₂)²,
D₋ = (w₀ − w₃)(w₀ − w₁) − (w₁ − w₂)².

The vector m lies in the symmetric block, and (1) becomes

U = n (2w₀ − w₁ − 2w₂ + w₃)/D₊,  L = 2 ln(2πn) + ½ ln(D₊D₋).  (7)

Subtracting the two conformers gives

U_g − U_t = −n (w₀ − w₂)² (w_g − w_t)/[D₊(g) D₊(t)].  (8)

The quadratic term therefore favours gauche when the counts in the end spheres have the larger covariance in that form.

4. Inversion

Set G = βμ_t and Δ = β(μ_g − μ_t), and take ε to be the same in both phases. The odds f/(1 − f) are 2 exp(−βε) in the gas and 2 exp(−βε − Δ) in water, the factor 2 counting the gauche forms. Hence

βε = ln[2(1 − f₀)/f₀],  Δ = ln[f₀/(1 − f₀)] − ln[f_w/(1 − f_w)].  (9)

The data give ε = 3.59 kJ/mol, Δ = -0.480 and G = 20.18.

Equations (6) and (7) express G and Δ as functions of R and d. We seek a solution with b < d < r₁₃, which selects the first pair of moments for w₀ and w₁ and the second pair for w₂ and w₃. Solving the two equations numerically gives

R = 0.3297 nm,  d = 0.1892 nm,  S₀ = 0.064.

The premises hold at this point: d lies between b and r₁₃ = 0.245 nm, S₀ is positive, and the largest r + d is 0.567 nm, below 2R = 0.659 nm.

Here n = 4.95, U_t = 15.57 and L_t = 4.61. The end-sphere covariance rises from w_t = 0.0286 to w_g = 0.0572, and (8) gives U_g − U_t = -0.478. The determinant adds −0.0021, less than 1 % of Δ.

5. How the errors carry through

We work to first order in the errors. The derivative of ln[f/(1 − f)] is 1/[f(1 − f)], so the two logarithms in Δ have errors σ₀ = σ_f/[f₀(1 − f₀)] and σ_w = σ_f/[f_w(1 − f_w)], where σ_f is the error of either fraction. Then

σ_Δ = √(σ₀² + σ_w²) = 0.012,  σ_G = βσ_μ = 0.12,

and the error of ε is σ₀/β = 0.02 kJ/mol.

Let the subscripts R and d on G and Δ denote partial derivatives. At the solution,

G_R = 175 nm⁻¹,  G_d = 612 nm⁻¹,
Δ_R = −3.89 nm⁻¹,  Δ_d = −5.13 nm⁻¹.

The Jacobian J = G_R Δ_d − G_d Δ_R = 1480 nm⁻² is not zero, so the solution is locally unique by the inverse function theorem. Inverting δG = G_R δR + G_d δd and δΔ = Δ_R δR + Δ_d δd gives

δR = (Δ_d δG − G_d δΔ)/J,  δd = (G_R δΔ − Δ_R δG)/J.  (10)

Since δG and δΔ are independent, the covariance matrix Σ of (R, d) has the elements

σ_R² = (Δ_d² σ_G² + G_d² σ_Δ²)/J²,
σ_d² = (Δ_R² σ_G² + G_R² σ_Δ²)/J²,
cov(R, d) = −(Δ_R Δ_d σ_G² + G_R G_d σ_Δ²)/J².  (11)

These give σ_R = 0.0051 nm, σ_d = 0.0015 nm and a correlation coefficient of -0.991. The populations supply 99.3 % of the variance of R and 95.4 % of that of d. Equation (10) explains the sign of the correlation: G_R and G_d are both positive, so an error in Δ at fixed G moves R and d in opposite directions.

From S₀ = 1 − η follows δS₀ = −3η δd/d. The relative error of d is therefore multiplied by 3η/S₀ = 44 on its way into S₀. Although d is known to 0.78 %, we obtain S₀ = 0.064 ± 0.022, an uncertainty of 34 %.

6. Adding the displaced volume

Equation (5) contains S₀ as a factor. Let q be the gradient of V_t with respect to (R, d). The predicted volume has variance s_V² = qᵀΣq, and its value is

V_t = 0.061 ± 0.020 nm³.

The datum, with error σ_V, exceeds this by e = 0.009 nm³. That is 0.46 times the combined error √(s_V² + σ_V²), so the model passes the test.

To use the datum, let p be a shift of (R, d) and linearise about the solution of section 4. With ε left free, the two fractions constrain p through Δ, and the weighted sum of squared residuals is pᵀΣ⁻¹p + (e − qᵀp)²/σ_V². Setting its gradient to zero gives (Σ⁻¹ + qqᵀ/σ_V²)p = qe/σ_V². The inverse of the matrix on the left is the new covariance Σ′, and the Sherman–Morrison formula gives

p = Σq e/(s_V² + σ_V²),  Σ′ = Σ − Σq qᵀΣ/(s_V² + σ_V²).  (12)

The refined parameters are

R = 0.3320 ± 0.0008 nm,
d = 0.18849 ± 0.00015 nm,
S₀ = 0.0743 ± 0.0022.

The error of S₀ has fallen by a factor of 10. Inserted into the nonlinear equations (5) to (7), these parameters reproduce G, Δ and V_t each within one standard deviation.

The fit shares the change in Δ between the two logarithms in (9) in proportion to their variances. Thus βε moves by −σ₀²/σ_Δ² times that change, and ε shifts by 0.008 kJ/mol, less than its error in section 5.

Finally, (5) and (8) predict a quantity that was not among the data. With the refined parameters, and with the error propagated through Σ′,

V_g − V_t = 2S₀(U_g − U_t)/ρ = -0.00218 ± 0.00007 nm³.

In this model the gauche conformer, which the solvent favours, also displaces less solvent than the trans conformer.